**Shirley interpolation for an ultrasoft eigenproblem**

The program tests the small matrices H_k = K0 + V + k·K1 + ½k² + P_k†DP_k and S_k = 1 + P_k†qP_k in a k-independent orthonormal basis. K0 and K1 are the matrices of ½G² and G, V is the local potential, P_k holds the projections without their atomic phases, and D and q are the nonlocal and augmentation coefficients. It asserts that these matrices agree with direct compression of the plane-wave operators, and that projector transforms and selected projections agree with real-space quadrature. Further assertions cover the minimum sampling residual, the variational ordering of the energies, the lowest-band error bound, the table error bound and the first-order energy shift caused by the table. The program also asserts that freezing S_k at Γ, omitting sampled points on opposite faces, or tabulating with the atomic phase kept makes the errors larger in this model. With 100 basis functions and a 7×7×7 table, the largest error in six bands at ten k-points is 0.278 meV. The reference is full diagonalization in the same 341 plane waves, so this figure does not include the plane-wave cutoff error.

## Program and output

```python
"""Shirley interpolation for an ultrasoft (generalized) Bloch eigenproblem.

Result under test, in Hartree atomic units:
  H_k = K0 + V + k.K1 + k^2/2 + P_k^dagger D P_k
  S_k = 1 + P_k^dagger q P_k
in one k-independent orthonormal basis B of periodic functions.
K0, K1: matrices of G^2/2 and G; V: local potential; P_k: projections of B on
the compact projectors beta, with the atomic phase exp(i k.tau) removed;
D, q: nonlocal and augmentation coefficients. B holds the leading eigenvectors
of the covariance of periodic states sampled on a coarse k grid.
Reference: full diagonalization in the same fixed set of plane waves.
"""
from itertools import product
from math import factorial, pi, sqrt
import numpy as np
import scipy.constants as const
from scipy.integrate import quad
from scipy.linalg import block_diag, eigh, qr
from scipy.special import beta as euler_beta, spherical_jn

MEV = const.physical_constants["Hartree energy in eV"][0] * 1000
edge, rc, cutoff = 6.0, 2.0, 10.0
volume, g0 = edge**3, 2 * pi / edge
tau_reduced = np.array([[0.0, 0.0, 0.0], [0.45, 0.50, 0.55]])
tau = edge * tau_reduced
depths, width = (1.5, 1.0), 1.0
n_sampled, n_target, n_basis = 8, 6, 100


def channel_matrix(s11, s12, s22, p):
    return block_diag([[s11, s12], [s12, s22]], p * np.eye(3))


D = block_diag(channel_matrix(0.4, -0.1, 0.2, -0.2),
               channel_matrix(0.2, 0.05, 0.1, 0.3))
q_aug = block_diag(channel_matrix(0.3, -0.1, 0.2, -0.2),
                   channel_matrix(-0.2, 0.05, -0.1, 0.3))

integers = np.array([n for n in product(range(-5, 6), repeat=3)
                     if 0.5 * g0**2 * np.dot(n, n) <= cutoff])
integers = integers[np.argsort((integers**2).sum(1), kind="stable")]
G = g0 * integers
n_pw = len(G)
index = {tuple(n): i for i, n in enumerate(integers.tolist())}
minus = np.array([index[tuple(-n)] for n in integers])

# Normalizations of (1-r^2/rc^2)^2, (1-r^2/rc^2)^3 and x(1-r^2/rc^2)^2
norm_s2 = 1 / sqrt(2 * pi * rc**3 * euler_beta(1.5, 5))
norm_s3 = 1 / sqrt(2 * pi * rc**3 * euler_beta(1.5, 7))
norm_p = 1 / sqrt(2 * pi / 3 * rc**5 * euler_beta(2.5, 5))


def ball_transform(power, q):
    """Fourier transform of (1-r^2/rc^2)^power inside the sphere."""
    x = np.maximum(q * rc, 1e-4)
    return (4 * pi * rc**3 * 2**power * factorial(power)
            * spherical_jn(power + 1, x) / x**(power + 1))


def beta_hat(vectors):
    q = np.linalg.norm(vectors, axis=1)
    f2, f3 = ball_transform(2, q), ball_transform(3, q)
    p_part = -1j * norm_p * rc**2 / 6 * vectors.T * f3
    return np.vstack([norm_s2 * f2, norm_s3 * f3, p_part])


site_phase = [np.exp(1j * G @ t) for t in tau]


def projector_rows(k):
    b = beta_hat(G + k).conj() / sqrt(volume)
    return np.vstack([b * phase for phase in site_phase])


difference = G[:, None, :] - G[None, :, :]
gauss = (2 * pi)**1.5 * width**3 / volume * np.exp(
    -0.5 * width**2 * (difference**2).sum(-1))
V = sum(-v * gauss * np.outer(ph.conj(), ph)
        for v, ph in zip(depths, site_phase))


def full_matrices(k):
    rows = projector_rows(k)
    H = V + rows.conj().T @ D @ rows
    H[np.diag_indices(n_pw)] += 0.5 * ((G + k)**2).sum(1)
    S = np.eye(n_pw) + rows.conj().T @ q_aug @ rows
    return H, S


def lowest(H, S, count):
    return eigh(H, S, subset_by_index=[0, count - 1])


# Projector transforms against radial quadrature
q_test = 1.7
s_quad = 4 * pi * norm_s2 * quad(
    lambda r: r**2 * (1 - r**2 / rc**2)**2 * spherical_jn(0, q_test * r), 0, rc)[0]
p_quad = -4j * pi * norm_p * quad(
    lambda r: r**3 * (1 - r**2 / rc**2)**2 * spherical_jn(1, q_test * r), 0, rc)[0]
transform = beta_hat(np.array([[q_test, 0.0, 0.0]]))[:, 0]
assert abs(transform[0] - s_quad) < 1e-9
assert abs(transform[2] - p_quad) < 1e-9

# Coarse sampling; time reversal supplies the states at -k
samples = {}
for kr in product((-0.5, 0.0, 0.5), repeat=3):
    opposite = tuple(-x for x in kr)
    if opposite in samples:
        samples[kr] = samples[opposite][minus].conj()
    else:
        samples[kr] = lowest(*full_matrices(g0 * np.array(kr)), n_sampled)[1]
H, S = full_matrices(g0 * np.array([0.5, 0.5, 0.5]))
u = samples[(0.5, 0.5, 0.5)][:, 0]
e = (u.conj() @ H @ u).real / (u.conj() @ S @ u).real
reversal_residual = np.linalg.norm(H @ u - e * S @ u)
assert reversal_residual < 1e-8


def covariance_basis(snapshots, count, n_k):
    values, vectors = np.linalg.eigh(snapshots @ snapshots.conj().T / n_k)
    return values[::-1], vectors[:, ::-1][:, :count]


X = np.hstack(list(samples.values()))
weights, B = covariance_basis(X, n_basis, len(samples))


def residual(basis):
    return np.linalg.norm(X - basis @ (basis.conj().T @ X))**2 / len(samples)


res_shirley = residual(B)
discarded = weights[n_basis:].sum()
H, S = full_matrices(np.zeros(3))
gamma_basis = qr(lowest(H, S, n_basis)[1], mode="economic")[0]
res_gamma = residual(gamma_basis)
res_pw = residual(np.eye(n_pw)[:, :n_basis])
assert abs(res_shirley - discarded) < 1e-10
assert res_shirley < res_gamma and res_shirley < res_pw

# Projection sum against a real-space integral over the sphere of atom 2
k_check = g0 * np.array([0.21, -0.34, 0.13])
xr, wr = np.polynomial.legendre.leggauss(16)
radius, wr = 0.5 * rc * (xr + 1), 0.5 * rc * wr
ct, wt = np.polynomial.legendre.leggauss(18)
phi = 2 * pi * np.arange(36) / 36
R, CT, PH = np.meshgrid(radius, ct, phi, indexing="ij")
ST = np.sqrt(1 - CT**2)
points = np.stack([R * ST * np.cos(PH), R * ST * np.sin(PH), R * CT], -1).reshape(-1, 3)
dv = ((wr * radius**2)[:, None, None] * wt[None, :, None]
      * np.full(36, 2 * pi / 36)).ravel()
function = np.exp(1j * (points + tau[1]) @ G.T) @ B[:, 3] / sqrt(volume)
shape = (1 - (points**2).sum(1) / rc**2)**2
common = dv * shape * np.exp(1j * points @ k_check) * function
P_real = np.array([norm_s2 * common.sum(), norm_p * (common * points[:, 0]).sum()])
P_sum = (projector_rows(k_check) @ B[:, 3])[[5, 7]]
projection_difference = abs(P_real - P_sum).max()
assert projection_difference < 1e-6

# k-independent small matrices
K0V = B.conj().T @ (0.5 * (G**2).sum(1)[:, None] * B) + B.conj().T @ V @ B
K1 = [B.conj().T @ (G[:, j, None] * B) for j in range(3)]


def small_matrices(k, P):
    H = K0V + sum(k[j] * K1[j] for j in range(3)) + 0.5 * k @ k * np.eye(n_basis)
    return H + P.conj().T @ D @ P, np.eye(n_basis) + P.conj().T @ q_aug @ P


rng = np.random.default_rng(7)
test_reduced = np.vstack([[0.20, 0.10, 0.30], [0.45, 0.45, 0.45],
                          rng.uniform(-0.5, 0.5, (8, 3))])
sizes = (30, 50, 75, 100)
size_error = dict.fromkeys(sizes, 0.0)
records, gamma_error, frozen_error, matrix_error = [], 0.0, 0.0, 0.0
P_gamma = projector_rows(np.zeros(3)) @ B
S_gamma = np.eye(n_basis) + P_gamma.conj().T @ q_aug @ P_gamma
one_sided = np.hstack([x for kr, x in samples.items() if max(kr) <= 0])
B_one = covariance_basis(one_sided, 64, 8)[1]


def compressed_energies(H, S, basis):
    return eigh(basis.conj().T @ H @ basis, basis.conj().T @ S @ basis,
                eigvals_only=True)[:n_target]


for number, kr in enumerate(test_reduced):
    k = g0 * kr
    H, S = full_matrices(k)
    energy, states = lowest(H, S, n_target)
    P = projector_rows(k) @ B
    Hs, Ss = small_matrices(k, P)
    matrix_error = max(matrix_error, abs(Hs - B.conj().T @ H @ B).max(),
                       abs(Ss - B.conj().T @ S @ B).max())
    previous = None
    for size in sizes:
        ritz = eigh(Hs[:size, :size], Ss[:size, :size], eigvals_only=True)[:n_target]
        assert np.all(ritz >= energy - 1e-9)
        assert previous is None or np.all(ritz <= previous + 1e-9)
        previous = ritz
        size_error[size] = max(size_error[size], (ritz - energy).max())
    small_energy, small_states = eigh(Hs, Ss)
    u = states[:, 0]
    v = B @ (B.conj().T @ u)
    delta = u - v
    bound = ((delta.conj() @ (H - energy[0] * S) @ delta).real
             / (v.conj() @ S @ v).real)
    assert -1e-10 <= small_energy[0] - energy[0] <= bound + 1e-10
    gamma_error = max(gamma_error,
                      (compressed_energies(H, S, gamma_basis) - energy).max())
    frozen = eigh(Hs, S_gamma, eigvals_only=True)[:n_target]
    frozen_error = max(frozen_error, abs(frozen - energy).max())
    if number == 0:
        first_bound, first_error = bound, small_energy[0] - energy[0]
        first_residual = np.linalg.norm(delta)**2
        plain_norm = np.linalg.norm(u)**2
        s_min_full = np.linalg.eigvalsh(S)[0]
        s_min_small = np.linalg.eigvalsh(Ss)[0]
    if number == 1:
        face_missing = (compressed_energies(H, S, B_one) - energy).max()
        face_present = (compressed_energies(H, S, B[:, :64]) - energy).max()
    records.append((kr, energy, P, small_energy[:n_target], small_states[:, 0]))

assert matrix_error < 1e-10
assert s_min_full > 0 and s_min_small >= s_min_full - 1e-10
assert size_error[n_basis] < 2e-3
assert face_missing > 5 * face_present
assert frozen_error > 5 * size_error[n_basis]

# Reciprocal-lattice shift of a state between opposite zone faces
e_left, x_left = lowest(*full_matrices(g0 * np.array([-0.5, 0.1, 0.2])), 1)
e_right, x_right = lowest(*full_matrices(g0 * np.array([0.5, 0.1, 0.2])), 1)
shifted = np.zeros(n_pw, complex)
for i, n in enumerate(integers.tolist()):
    source = index.get((n[0] + 1, n[1], n[2]))
    if source is not None:
        shifted[i] = x_left[source, 0]
face_overlap = abs(np.vdot(shifted, x_right[:, 0])) / (
    np.linalg.norm(shifted) * np.linalg.norm(x_right))
face_energy = abs(e_left[0] - e_right[0])
assert face_overlap > 0.999 and face_energy < 1e-3


# Tensor Chebyshev tables of the projections
def lagrange(x, nodes):
    return np.array([np.prod((x - np.delete(nodes, j)) / (nodes[j] - np.delete(nodes, j)))
                     for j in range(len(nodes))])


def atomic_phase(kr):
    return np.repeat(np.exp(2j * pi * tau_reduced @ kr), 5)[:, None]


table_results = {}
for m in (3, 5, 7):
    nodes = 0.5 * np.cos((2 * np.arange(m) + 1) * pi / (2 * m))
    table = np.empty((m, m, m, 10, n_basis), complex)
    phased = np.empty_like(table) if m == 7 else None
    for j in product(range(m), repeat=3):
        kr = nodes[list(j)]
        table[j] = projector_rows(g0 * kr) @ B
        if m == 7:
            phased[j] = atomic_phase(kr) * table[j]
    lebesgue = max(abs(lagrange(x, nodes)).sum() for x in np.linspace(-0.5, 0.5, 401))
    one_dim = 2 * (g0 * rc / 4)**m / factorial(m)
    p_bound = one_dim * (1 + lebesgue + lebesgue**2)
    p_error, e_error, phase_error, actual, predicted = 0.0, 0.0, 0.0, [], []
    for kr, energy, P, direct, c in records:
        lx, ly, lz = (lagrange(x, nodes) for x in kr)
        w = np.einsum("a,b,c->abc", lx, ly, lz)
        P_table = np.tensordot(w, table, axes=3)
        p_error = max(p_error, abs(P_table - P).max())
        interpolated = eigh(*small_matrices(g0 * kr, P_table),
                            eigvals_only=True)[:n_target]
        e_error = max(e_error, abs(interpolated - direct).max())
        actual.append(interpolated[0] - direct[0])
        predicted.append(2 * (c.conj() @ P.conj().T @ (D - direct[0] * q_aug)
                              @ (P_table - P) @ c).real)
        if m == 7:
            P_phased = np.tensordot(w, phased, axes=3)
            phase_error = max(phase_error, abs(P_phased - atomic_phase(kr) * P).max())
            if kr is records[0][0]:
                final_energy = interpolated
            total_error = max(locals().get("total_error", 0.0),
                              abs(interpolated - energy).max())
    assert p_error <= p_bound
    if m == 5:
        actual, predicted = np.array(actual), np.array(predicted)
        largest = np.argmax(abs(actual))
        assert abs(actual - predicted).max() < 0.01 * abs(actual).max() + 1e-11
        shift_actual, shift_predicted = actual[largest], predicted[largest]
    table_results[m] = (p_error, p_bound, e_error, lebesgue)
assert table_results[7][0] < table_results[5][0] < table_results[3][0]
assert phase_error > 10 * table_results[7][0]
assert total_error < 2e-3

print(f"cell edge {edge:.1f} bohr; projector radius {rc:.1f} bohr; cutoff {cutoff:.1f} Ha")
print(f"well depths {depths[0]:.1f}, {depths[1]:.1f} Ha; Gaussian width {width:.1f} bohr")
print("atom 2 position (units of edge):", tau_reduced[1])
for atom in (0, 1):
    o = 5 * atom
    print(f"atom {atom+1} D: s11 s12 s22 p (Ha):", D[o, o], D[o, o+1], D[o+1, o+1], D[o+2, o+2])
    print(f"atom {atom+1} q: s11 s12 s22 p (no unit):", q_aug[o, o], q_aug[o, o+1],
          q_aug[o+1, o+1], q_aug[o+2, o+2])
print(f"plane waves {n_pw}; sampled k-points {len(samples)}; sampled bands {n_sampled}")
print(f"snapshots {X.shape[1]}; basis size {n_basis}; target bands {n_target}; "
      f"test k-points {len(records)}")
print(f"projection, sum minus real-space integral: {projection_difference:.1e} (no unit)")
print(f"small matrices minus direct compression, max: {matrix_error:.1e} (Ha or no unit)")
print(f"mean squared residual per k, Shirley basis: {res_shirley:.3e} (no unit)")
print(f"sum of discarded covariance eigenvalues: {discarded:.3e} (no unit)")
print(f"same residual, Gamma states: {res_gamma:.3e}; plane waves: {res_pw:.3e} (no unit)")
for size in sizes:
    print(f"basis {size}: max band error, direct P: {size_error[size]:.3e} Ha")
print(f"Gamma-state basis {n_basis}: max band error {gamma_error:.3e} Ha")
print(f"S frozen at Gamma: max band error {frozen_error:.3e} Ha")
print(f"near-corner k, 64 functions, opposite faces omitted: {face_missing:.3e} Ha")
print(f"near-corner k, 64 functions, all faces sampled: {face_present:.3e} Ha")
print(f"opposite faces: state overlap {face_overlap:.8f}; energy mismatch {face_energy:.2e} Ha")
print("first test k (units of 2 pi/edge):", test_reduced[0])
print(f"there: smallest S eigenvalue, full {s_min_full:.5f}, small {s_min_small:.5f} (no unit)")
print(f"there: plain squared norm of lowest state {plain_norm:.5f} (no unit)")
print(f"there: lowest-state squared residual {first_residual:.3e} (no unit)")
print(f"there: lowest-band error {first_error:.3e} Ha; upper bound {first_bound:.3e} Ha")
for m, (pe, pb, ee, leb) in table_results.items():
    print(f"table {m}^3: P error {pe:.2e}, bound {pb:.2e}, Lebesgue {leb:.3f} (no unit)")
    print(f"table {m}^3: max energy change from table {ee:.2e} Ha")
print(f"table 7^3 with atomic phase kept: P error {phase_error:.2e} (no unit)")
print(f"table 5^3 largest lowest-band shift: {shift_actual:.5e} Ha; "
      f"first order {shift_predicted:.5e} Ha")
for band in range(n_target):
    print(f"first test k, band {band+1}: full {records[0][1][band]:.7f} Ha; "
          f"interpolated {final_energy[band]:.7f} Ha")
print(f"final max band error, basis {n_basis} and table 7^3: {total_error:.3e} Ha "
      f"= {total_error*MEV:.3f} meV")
print("PASS")
```

Output:

```
cell edge 6.0 bohr; projector radius 2.0 bohr; cutoff 10.0 Ha
well depths 1.5, 1.0 Ha; Gaussian width 1.0 bohr
atom 2 position (units of edge): [0.45 0.5  0.55]
atom 1 D: s11 s12 s22 p (Ha): 0.4 -0.1 0.2 -0.2
atom 1 q: s11 s12 s22 p (no unit): 0.3 -0.1 0.2 -0.2
atom 2 D: s11 s12 s22 p (Ha): 0.2 0.05 0.1 0.3
atom 2 q: s11 s12 s22 p (no unit): -0.2 0.05 -0.1 0.3
plane waves 341; sampled k-points 27; sampled bands 8
snapshots 216; basis size 100; target bands 6; test k-points 10
projection, sum minus real-space integral: 1.4e-16 (no unit)
small matrices minus direct compression, max: 5.8e-15 (Ha or no unit)
mean squared residual per k, Shirley basis: 6.715e-06 (no unit)
sum of discarded covariance eigenvalues: 6.715e-06 (no unit)
same residual, Gamma states: 3.658e-04; plane waves: 5.588e-03 (no unit)
basis 30: max band error, direct P: 2.833e-03 Ha
basis 50: max band error, direct P: 3.739e-04 Ha
basis 75: max band error, direct P: 5.532e-05 Ha
basis 100: max band error, direct P: 1.023e-05 Ha
Gamma-state basis 100: max band error 2.633e-04 Ha
S frozen at Gamma: max band error 1.184e-02 Ha
near-corner k, 64 functions, opposite faces omitted: 3.402e-02 Ha
near-corner k, 64 functions, all faces sampled: 9.902e-05 Ha
opposite faces: state overlap 0.99999949; energy mismatch 1.76e-07 Ha
first test k (units of 2 pi/edge): [0.2 0.1 0.3]
there: smallest S eigenvalue, full 0.80175, small 0.80285 (no unit)
there: plain squared norm of lowest state 0.96322 (no unit)
there: lowest-state squared residual 3.634e-07 (no unit)
there: lowest-band error 2.296e-06 Ha; upper bound 2.361e-06 Ha
table 3^3: P error 3.33e-03, bound 2.61e-01, Lebesgue 1.667 (no unit)
table 3^3: max energy change from table 5.46e-04 Ha
table 5^3: P error 2.08e-05, bound 4.55e-03, Lebesgue 1.989 (no unit)
table 5^3: max energy change from table 2.18e-06 Ha
table 7^3: P error 6.65e-08, bound 3.45e-05, Lebesgue 2.202 (no unit)
table 7^3: max energy change from table 8.95e-09 Ha
table 7^3 with atomic phase kept: P error 2.16e-04 (no unit)
table 5^3 largest lowest-band shift: 1.47281e-06 Ha; first order 1.47293e-06 Ha
first test k, band 1: full -0.0767440 Ha; interpolated -0.0767417 Ha
first test k, band 2: full 0.1212615 Ha; interpolated 0.1212631 Ha
first test k, band 3: full 0.2268695 Ha; interpolated 0.2268717 Ha
first test k, band 4: full 0.3307840 Ha; interpolated 0.3307861 Ha
first test k, band 5: full 0.4454337 Ha; interpolated 0.4454385 Ha
first test k, band 6: full 0.5170103 Ha; interpolated 0.5170136 Ha
final max band error, basis 100 and table 7^3: 1.023e-05 Ha = 0.278 meV
PASS
```
